# LSZ reduction for Dirac fields: external spinors and amputated legs

A scattering amplitude compares states prepared long before an interaction with states detected long after it. Perturbation theory supplies time-ordered products of fields. This problem connects the two for spin one half.

**Conventions.** Units have $\hbar=c=1$ and the metric is $(+,-,-,-)$. For a particle of physical mass $m$, $p^0=E=\sqrt{\mathbf p^2+m^2}$, and $\not p=\gamma^\mu p_\mu$. The spinors obey
$$(\not p-m)u=0,\quad(\not p+m)v=0,\quad \bar u_su_r=2m\delta_{sr},\quad \bar v_sv_r=-2m\delta_{sr}.$$
With $d\tilde p=d^3p/[(2\pi)^32E]$, the free field is
$$\psi(x)=\int d\tilde p\sum_s\left[b_s(p)u_s(p)e^{-ipx}+d_s^\dagger(p)v_s(p)e^{ipx}\right],$$
where $\{b_s(p),b_r^\dagger(k)\}=(2\pi)^32E\,\delta^3(\mathbf p-\mathbf k)\delta_{sr}$, and likewise for $d$. Here $b$ removes an electron and $d$ a positron. Two abbreviations are used:
$$D=i\gamma^\mu\partial_\mu-m,\qquad \overleftarrow D=i\overleftarrow\partial_\mu\gamma^\mu+m .$$

## (a) Express $b,b^\dagger,d,d^\dagger$ through the free field.

**Solution.** Sandwich $\{\not p,\gamma^\mu\}=2p^\mu$ between $\bar u_s$ and $u_r$. The left side is $2m\,\bar u_s\gamma^\mu u_r$ and the right side is $4mp^\mu\delta_{sr}$, so $u_s^\dagger u_r=\bar u_s\gamma^0u_r=2E\delta_{sr}$. Between $v$ spinors the left side is $-2m\,\bar v_s\gamma^\mu v_r$ and the right side $-4mp^\mu\delta_{sr}$, so $v_s^\dagger v_r=2E\delta_{sr}$.

Next multiply the spinor equations by $\gamma^0$, with $h=\gamma^0\boldsymbol\gamma\cdot\mathbf p+\gamma^0m$. They become $hu(\mathbf p)=Eu(\mathbf p)$ and $hv(-\mathbf p)=-Ev(-\mathbf p)$. Since $h$ is Hermitian, $u^\dagger(\mathbf p)v(-\mathbf p)=0$.

In $\int d^3x\,e^{ipx}u_s^\dagger(p)\psi$ the $b$ term forces equal momenta and gives $u_s^\dagger u_rb_r/2E=b_s$. The $d^\dagger$ term forces opposite momenta and vanishes by orthogonality. The same projection with $v$, followed by taking adjoints, gives
$$b=\int d^3x\,e^{ipx}\bar u\gamma^0\psi,\qquad b^\dagger=\int d^3x\,\bar\psi\gamma^0u\,e^{-ipx},$$
$$d=\int d^3x\,e^{ipx}\bar\psi\gamma^0v,\qquad d^\dagger=\int d^3x\,e^{-ipx}\bar v\gamma^0\psi .$$

## (b) What do these operators become when the field interacts?

**Solution.** Insert the interacting Heisenberg field into the same integrals. The results, such as $b(t)$, now depend on time. Assume a unique vacuum and a stable particle whose mass is separated by a gap from heavier states of the same charge. Let the particle also have the same intrinsic parity as the electron of the free field; for the opposite parity, $\gamma_5\psi$ takes the place of $\psi$. Lorentz and parity symmetry then fix, with a choice of phase,
$$\langle0|\psi(x)|e^-\!,p,s\rangle=\sqrt Z\,u_s(p)e^{-ipx}.$$
Charge conjugation gives $\langle0|\bar\psi(x)|e^+\!,p,s\rangle=\sqrt Z\,\bar v_s(p)e^{-ipx}$ with the same $Z$. By the projection in (a), the one-electron matrix element of $b(t)$ is constant in time and equals $\sqrt Z$ times its free value.

A heavier state of mass $M$ and energy $E_M$ contributes with the phase $e^{i(E-E_M)t}$. Smear with a packet, $b_f(t)=\int d\tilde p\,f^*(\mathbf p)b(p,t)$, and take the heavier state as a fixed normalizable packet $w(\mathbf p)$. The matrix element is then a momentum integral of $f^*w\,e^{i(E-E_M)t}$ times a smooth factor. The gradient of the phase in momentum is $t\,\mathbf p(1/E-1/E_M)$, which vanishes at $\mathbf p=0$ alone. If both packets cover that point, the quadratic expansion of the phase gives a three-dimensional Gaussian integral, which falls as $t^{-3/2}$ when the smooth factor is nonzero at $\mathbf p=0$, and faster when it vanishes there. So the overlap with any fixed heavier packet dephases. The norm of the heavier part of $b_f^\dagger(t)|0\rangle$ does not change with time, so the limit holds only for matrix elements.

The field can also create states from the vacuum. There the one-positron part of $b(t)|0\rangle$ vanishes by $u^\dagger(\mathbf p)v(-\mathbf p)=0$, and the rest carries $e^{i(E+E_M)t}$ and dephases too.

These arguments cover matrix elements with the vacuum. We assume the same for general normalizable states, which is the weak asymptotic condition:
$$b_f(t)\to\sqrt Z\,b_f^{\rm in}\ (t\to-\infty),\qquad b_f(t)\to\sqrt Z\,b_f^{\rm out}\ (t\to+\infty),$$
and likewise for the other three operators. Packets are understood below, and plane waves are restored at the end.

The condition fails for an unstable particle, which has no asymptotic state. In full QED, soft photons remove the mass gap, so an infrared regulator is needed. At tree level $Z=1$, provided $\psi$ does not mix with other fields.

## (c) Write the change of each operator between early and late times as a spacetime integral.

**Solution.** For an outgoing electron,
$$b(\infty)-b(-\infty)=\int d^4x\,\partial_0\!\left(e^{ipx}\bar u\gamma^0\psi\right)=\int d^4x\,e^{ipx}\bar u(\gamma^0\partial_0+iE\gamma^0)\psi .$$
From $\bar u(\not p-m)=0$ we have $E\bar u\gamma^0=\bar u(p^j\gamma^j+m)$. Because $e^{ipx}=e^{iEt-i\mathbf p\cdot\mathbf x}$, $ip^je^{ipx}=-\partial_je^{ipx}$. Integrating by parts in space moves this derivative onto $\psi$ with a plus sign; the packet removes the spatial surface term. Thus
$$b(\infty)-b(-\infty)=\int d^4x\,e^{ipx}\bar u(\gamma^\mu\partial_\mu+im)\psi=-i\int d^4x\,e^{ipx}\bar uD\psi .$$

For an incoming electron, $\partial_0$ acting on $e^{-ipx}$ gives $-iE\gamma^0u=-i(p^j\gamma^j+m)u$. Now $-ip^je^{-ipx}=-\partial_je^{-ipx}$, and integration by parts gives $+\partial_j\bar\psi\gamma^j$. The integrand is $\bar\psi(\overleftarrow\partial_\mu\gamma^\mu-im)u\,e^{-ipx}=-i\bar\psi\overleftarrow Du\,e^{-ipx}$. An incoming particle needs the early operator minus the late one, which reverses the sign:
$$b^\dagger(-\infty)-b^\dagger(\infty)=i\int d^4x\,\bar\psi\overleftarrow Du\,e^{-ipx}.$$

For positrons, $(\not p+m)v=0$ gives $E\gamma^0v=(p^j\gamma^j-m)v$. In $d$ the time derivative of the exponential gives $i(p^j\gamma^j-m)v\,e^{ipx}$. After integration by parts the integrand is $\bar\psi(\overleftarrow\partial_\mu\gamma^\mu-im)v\,e^{ipx}$, hence
$$d(\infty)-d(-\infty)=-i\int d^4x\,\bar\psi\overleftarrow Dv\,e^{ipx}.$$
In $d^\dagger$ it gives $-i\bar v(p^j\gamma^j-m)e^{-ipx}$. The integrand becomes $e^{-ipx}\bar v(\gamma^\mu\partial_\mu+im)\psi=-ie^{-ipx}\bar vD\psi$, and
$$d^\dagger(-\infty)-d^\dagger(\infty)=i\int d^4x\,e^{-ipx}\bar vD\psi .$$
No equation of motion for $\psi$ was used. For a free field $D\psi=0$, and the operators do not change.

## (d) Use these identities to reduce an S-matrix element.

**Solution.** Let $X$ be a product of $N$ fields at fixed times, $\alpha$ the remaining outgoing particles and $\beta$ the incoming ones. In a time-ordered product $T$, an operator at $+\infty$ stands on the left and one at $-\infty$ on the right, with a minus sign for each exchange of fermion operators. Therefore
$$\sqrt Z\langle\alpha|b^{\rm out}\,TX|\beta\rangle=\langle\alpha|T\{[b(\infty)-b(-\infty)]X\}|\beta\rangle+(-1)^N\sqrt Z\langle\alpha|(TX)\,b^{\rm in}|\beta\rangle .$$
In the last term $b^{\rm in}$ either annihilates the vacuum or removes an incoming electron of the same momentum and spin. That electron passed undisturbed, so the term is disconnected.

The difference in the first term is the time integral of $\partial_t\langle\alpha|T\{b(t)X\}|\beta\rangle$. This derivative includes the jumps where $t$ passes the times in $X$. Hence the derivatives in $D$ stand outside the time ordering.

For an incoming electron, $(TX)b^\dagger(-\infty)=T\{Xb^\dagger(-\infty)\}$. The subtracted operator $b^\dagger(\infty)$ moves to the far left, where it annihilates the outgoing vacuum or gives a disconnected term. Positrons follow the same pattern. Particles are reduced one after another, so the time limits are successive.

The part of the amplitude in which no particle passes undisturbed follows when each particle operator, kept in its place, is replaced inside one time-ordered product by

- electron out: $\;-iZ^{-1/2}\int d^4x\,e^{ipx}\bar uD\psi$
- electron in: $\;+iZ^{-1/2}\int d^4x\,\bar\psi\overleftarrow Du\,e^{-ipx}$
- positron out: $\;-iZ^{-1/2}\int d^4x\,\bar\psi\overleftarrow Dv\,e^{ipx}$
- positron in: $\;+iZ^{-1/2}\int d^4x\,e^{-ipx}\bar vD\psi$

This is the LSZ formula. With several particles the result can still contain products of separate processes, such as two electrons that scatter independently in an external field. The fully connected amplitude follows from the connected part of the time-ordered function. For one electron in an external field, with $G(x,y)=\langle0,{\rm out}|T\psi(x)\bar\psi(y)|0,{\rm in}\rangle$, it reads
$$\langle p'|p\rangle_{\rm conn}=\frac1Z\int d^4x\,d^4y\,e^{ip'x-ipy}\,\bar u'D_xG(x,y)\overleftarrow D_yu .$$
The disconnected part is $\langle0,{\rm out}|0,{\rm in}\rangle$ times the free overlap. A time-dependent external field can make the vacuum factor differ from one in modulus.

## (e) Show that the external propagators are removed, and find what remains on each leg.

**Solution.** First find the pole of the full propagator $S'(k)$. The spin sums are $\sum_su_s\bar u_s=\not p+m$ and $\sum_sv_s\bar v_s=\not p-m$. To verify them, note that $\bar u\not pv$ equals both $m\bar uv$ and $-m\bar uv$, so $\bar uv=0$, and similarly $\bar vu=0$. Both sides of each sum then agree on the basis formed by the $u$ and $v$ spinors.

The one-particle part of $\langle T\psi(x)\bar\psi(y)\rangle$ is therefore
$$Z\int d\tilde p\,(\not p+m)e^{-ip(x-y)}\ (x^0>y^0),\qquad -Z\int d\tilde p\,(\not p-m)e^{ip(x-y)}\ (x^0<y^0).$$
Both cases are contained in
$$Z\int\frac{d^4k}{(2\pi)^4}\frac{i(\not k+m)}{k^2-m^2+i0}e^{-ik(x-y)} .$$
For $x^0>y^0$, close the $k^0$ contour below; the pole at $k^0=E$ gives $(-2\pi i)\,i/(2\pi\cdot2E)=1/2E$. For $x^0<y^0$, close above; the pole at $k^0=-E$ gives $(2\pi i)\,i/[2\pi(-2E)]=1/2E$, and with $k=-p$ the numerator is $-\not p+m$. Near the mass shell
$$S'(k)=\frac{iZ(\not k+m)}{k^2-m^2}+R(k),$$
with $R$ regular because heavier states are separated by a gap.

Each external leg of a connected function contains a factor $S'$; the remainder is the amputated function $A$. Consider an outgoing electron. The derivative turns $D$ into $\not k-m$, and the $x$ integral sets $k=p$. Keep $k^0$ slightly off shell until the product is formed. Since $(\not k-m)(\not k+m)=k^2-m^2$,
$$-i\bar u(p)(\not k-m)S'(k)=Z\bar u(p)-i\bar u(p)(\not k-m)R(k)\to Z\bar u(p).$$
The last term vanishes on shell by $\bar u(\not p-m)=0$. The prefactor $Z^{-1/2}$ leaves $\sqrt Z\,\bar u$. Setting $k^2=m^2$ before multiplying would leave zero times infinity.

On a $\bar\psi(y)$ leg the propagator depends on $y$ as $e^{iky}$, so $\overleftarrow D$ becomes $-\not k+m$. For an incoming electron $k=p$ and
$$iS'(k)(-\not k+m)u=-iS'(k)(\not k-m)u\to Zu .$$
For an outgoing positron the exponential $e^{ipy}$ sets $k=-p$. The prefactor is $-i$, so $-iS'(k)(-\not k+m)v=iS'(k)(\not k-m)v\to-Zv$. For an incoming positron, again with $k=-p$, $i\bar v(\not k-m)S'(k)\to-Z\bar v$. The regular part drops out because $(-\not p-m)v=0$ and $\bar v(-\not p-m)=0$.

The legs of $A$ thus carry
$$e^-_{\rm out}:\sqrt Z\,\bar u,\qquad e^-_{\rm in}:\sqrt Z\,u,\qquad e^+_{\rm out}:-\sqrt Z\,v,\qquad e^+_{\rm in}:-\sqrt Z\,\bar v .$$
The factor $\sqrt Z$ measures how much of the true particle the field $\psi$ creates. At tree level, and without mixing between fields, it is one.

The minus signs work together with the ordering. For electron scattering the result is $Z\bar u(p')Au(p)$. For positron scattering the operator order is $d\,d^\dagger$, hence $\bar\psi\psi$, and $T\bar\psi\psi=-T\psi\bar\psi$. The two leg signs cancel and the ordering sign remains: $-Z\bar v(p)Av(p')$. For an electrostatic vertex $A\propto\gamma^0$ near forward scattering, $\bar u\gamma^0u=\bar v\gamma^0v=2E$, so the amplitudes have opposite signs, as the opposite charges require.

## (f) Find the signs for $e^-_1e^+_2\to e^-_3e^+_4$ with the contact energy density $\frac g2(\bar\psi\Gamma\psi)^2$, to first order.

**Solution.** Take the operator order $\langle d_4b_3\cdots b_1^\dagger d_2^\dagger\rangle$. The LSZ formula gives external fields in the order $\bar\psi_4\psi_3\bar\psi_1\psi_2$, and the two positron signs multiply to $+1$. Moving $\bar\psi_4$ past three fields gives
$$\bar\psi_4\psi_3\bar\psi_1\psi_2=-(\psi_3\bar\psi_1)(\psi_2\bar\psi_4)=+(\psi_3\bar\psi_4)(\psi_2\bar\psi_1).$$
The second equality exchanges $\bar\psi_1$ and $\bar\psi_4$. Each pair can enclose one bilinear $\bar\psi\Gamma\psi$ without a further sign, because a bilinear contains two fermion fields. The two bilinears can be assigned in two ways, which cancels the factor $\frac12$. With the first-order factor $-i$, and without the momentum delta function,
$$\mathcal A=-ig\left[-(\bar u_3\Gamma u_1)(\bar v_2\Gamma v_4)+(\bar u_3\Gamma v_4)(\bar v_2\Gamma u_1)\right].$$
The first term is scattering and the second annihilation. Their relative minus sign comes from exchanging two fermion fields. Contractions within the interaction are left out; one contraction corrects a single leg, and two give the vacuum energy.

## (g) Apply the formula to models in which the states are known.

**Solution.** Set $m=1$ and $\mathbf p=(0.36,0.48,0.45)$. Then $\mathbf p^2=0.1296+0.2304+0.2025=0.5625$ and $E=\sqrt{1.5625}=1.25$.

*A pulse.* Keep the four field components $c_a$ at this one momentum, with $\{c_a,c_b^\dagger\}=\delta_{ab}$. Electrons carry $\mathbf p$, positrons $-\mathbf p$, and each spinor is divided by $\sqrt{2E}$. The Fock space has $2^4=16$ states. With $\Sigma^j$ the Dirac spin matrices, add to the free Hamiltonian
$$f(t)\left[c^\dagger\gamma^0\boldsymbol\gamma\cdot\mathbf a\,c+\tfrac g2(c^\dagger Kc)^2\right],\qquad K=\gamma^0+\mathbf n\cdot\boldsymbol\Sigma,$$
where $\mathbf a=(0.4,0.2,-0.3)$, $\mathbf n=(0.5,-0.3,0.4)$ and $g=0.5$. The pulse is $f=\cos^4(\pi t/4)$ for $|t|<2$ and zero otherwise. The interaction is off early and late, so $Z=1$.

Direct evolution of the states gives an amplitude $0.3295+0.2163i$ for an electron to change its spin label from 0 to 1. The LSZ integrals over $G$ give the same digits. Creation of an electron with label 0 and a positron with label 1 has amplitude $0.2004+0.0795i$ by both routes, for the operator order $\langle b_0d_1\cdots\rangle$; the order $\langle d\,b\cdots\rangle$ used in (f) reverses the sign. Over all sixteen leg combinations the largest absolute difference is $7.6\times10^{-7}$, after extrapolation from two time grids.

The vacuum amplitude is $0.7066-0.6019i$, with modulus $0.928$, because the pulse creates pairs. For an electron that keeps label 0, the connected part is $0.1884+0.6363i$. The full amplitude is the sum, formed before rounding, $0.8951+0.0344i$.

*Four legs.* Use the same spinors and $\Gamma=\gamma^0K$, and let both spin labels change from 0 to 1. The bracket in (f), divided by $(2E)^2$, has a scattering term $-0.224147$ and an annihilation term $-0.207107$, signs included. Their sum is $-0.431254$, so the amplitude is $-i(0.5)(-0.431254)=0.2156i$. The direct Fock matrix element is $0.2156i$.

*A case with $Z\neq1$.* Let $\psi$ mix with a second Dirac field through the mass matrix
$$\begin{pmatrix}1.5&1\\1&3\end{pmatrix}.$$
Its eigenvalues are 1 and 3.5. The light eigenvector obeys $0.5x+y=0$, so $Z=x^2/(x^2+y^2)=1/(1+0.25)=0.8$.

A static potential coupled to $\psi$ through $\gamma^0$ scatters the light particle from $\mathbf p$ to $\mathbf q=(0.45,-0.36,0.48)$ at equal energy. To first order in the potential, and without the potential strength, the amplitude is $Z\bar u(q)\gamma^0u(p)$. Using the spin sums, and $\gamma^0\not p\gamma^0=E\gamma^0+\mathbf p\cdot\boldsymbol\gamma$,
$$\sum|M|^2=Z^2\,{\rm Tr}[(\not q+m)\gamma^0(\not p+m)\gamma^0]=4Z^2(E^2+\mathbf p\cdot\mathbf q+m^2).$$
Here $\mathbf p\cdot\mathbf q=0.162-0.1728+0.216=0.2052$, and $4(0.64)(1.5625+0.2052+1)=7.085$. The true one-particle states and the LSZ limit both give $7.085$, for electrons and for positrons. Without the factors $Z^{-1/2}$ on the two legs the result would be $4.535$, smaller by $Z^2=0.64$.

This model also shows the dephasing of (b). Take a packet centred at zero momentum whose probability density in $d^3k$ is proportional to $e^{-k^2/\sigma^2}$ with $\sigma=0.5$, and a fixed heavy-particle packet with the same momentum amplitude and spin label. The modulus of its overlap with $b_f^\dagger(t)|0\rangle$ falls from $0.440$ at $t=0$ to $5.92\times10^{-3}$ at $t=200$ and $7.41\times10^{-4}$ at $t=800$. The last two differ by a factor $8.00$, in agreement with $4^{3/2}=8$. The light overlap stays at $\sqrt{0.8}=0.894$. The power $t^{-3/2}$ belongs to a single heavy mass; for a continuum of heavier states the integral over mass also dephases and can change the power. The numerical check covers these models; it does not prove the general asymptotic condition assumed in (b).

## Computed results

```
Units: hbar = c = m = 1; amplitudes of box modes are dimensionless
momentum p [m]: [0.36 0.48 0.45]  energy E [m]: 1.25
vector potential term a [m]: [ 0.4  0.2 -0.3]  coupling g [m]: 0.5
axial vertex vector n [1]: [ 0.5 -0.3  0.4]
pulse half-width [1/m]: 2.0, window half-width: 2.5
vacuum amplitude <0|S|0> [1]: 0.70664-0.60191j, modulus 0.92824
electron 0->0, connected [1]: direct 0.18843+0.63630j, LSZ 0.18842+0.63630j
electron 0->1 [1]: direct 0.32945+0.21632j, LSZ 0.32945+0.21632j
positron 0->0, connected [1]: direct 0.03541+0.09099j, LSZ 0.03541+0.09099j
positron 0->1 [1]: direct 0.15466-0.35420j, LSZ 0.15466-0.35420j
pair creation e-(0) e+(0) [1]: direct -0.07014-0.08139j, LSZ -0.07014-0.08139j
pair creation e-(0) e+(1) [1]: direct 0.20043+0.07952j, LSZ 0.20043+0.07952j
pair annihilation e-(0) e+(0) [1]: direct 0.07014+0.08139j, LSZ 0.07014+0.08139j
pair annihilation e-(0) e+(1) [1]: direct -0.12161-0.22962j, LSZ -0.12161-0.22962j
largest LSZ error [1], 200 steps: 9.00e-04, 400 steps: 2.26e-04
error ratio [1]: 3.990, after extrapolation: 7.6e-07
four legs, scattering term [1]: -0.22415+0.00000j
four legs, annihilation term [1]: -0.20711-0.00000j
four legs, LSZ amplitude [m]: -0.00000+0.21563j
four legs, Fock amplitude [m]: -0.00000+0.21563j
mass matrix [m]: [[1.5, 1.0], [1.0, 3.0]]
physical masses [m]: 1.000000, 3.500000; Z: 0.800000
final momentum q [m]: [ 0.45 -0.36  0.48]
electron spin-summed |M|^2 [m^2]: states 7.08531, LSZ 7.08531
electron without Z^(-1/2) factors [m^2]: 4.53460
positron spin-summed |M|^2 [m^2]: states 7.08531, LSZ 7.08531
positron without Z^(-1/2) factors [m^2]: 4.53460
packet width sigma [m]: 0.5, light overlap [1]: 0.89443
heavy-state overlap at t = 0/m [1]: 4.402e-01
heavy-state overlap at t = 200/m [1]: 5.924e-03
heavy-state overlap at t = 800/m [1]: 7.408e-04
fall from t = 200/m to 800/m [1]: 7.996, power law 4^(3/2) = 8
```
